# How Steeply Wannier Exciton Binding Grows with the Band Gap

## A crystal with one absorption energy

Suppose that all valence electrons of a crystal respond to an electric field as oscillators with one excitation energy, equal to the band gap $E_g$. If $W$ is the plasmon energy of the valence electrons, the electronic dielectric constant is

$$\varepsilon=1+\left(\frac{W}{E_g}\right)^2 .$$

An electron and a hole in this medium form a hydrogen-like pair. Compared with hydrogen, the binding energy is multiplied by the reduced mass $\mu/m$, in units of the free-electron mass, and divided by $\varepsilon^2$. Two-band k·p theory gives $\mu/m=E_g/(2E_p)$, where $E_p$ measures the momentum coupling between the bands. For $E_g\ll W$ we have $\varepsilon\approx W^2/E_g^2$, hence

$$E_b\approx \mathrm{Ry}\,\frac{E_g}{2E_p}\,\frac{E_g^4}{W^4}\propto E_g^5 .$$

One power comes from the mass and four from the screening.

Round values show what is wrong. Take $W=15$ eV, $E_p=20$ eV and a gap of $0.2$ eV, which is the InSb end of the range. The formula gives $\varepsilon\approx5600$ and a binding energy of about $2$ neV. The electronic dielectric constant of InSb is roughly 16. The fifth-power law therefore fails where it was supposed to hold, and the fault lies in the screening: most valence electrons are not excited at the gap energy.

## The estimate on an envelope

Screening is governed by an average excitation energy, the Penn gap $E_P$, which need not close with the band edge: with the round value $W=15$ eV, $\varepsilon\approx16$ corresponds to $E_P=W/\sqrt{\varepsilon-1}\approx3.9$ eV, far above the gap of InSb. The actual valence density of InSb gives $W\approx12.7$ eV and $E_P\approx3.3$ eV, which leads to the same conclusion. Let the Penn gap lie a fixed $D=4$ eV above $E_g$. Then

- at $E_g=0.2$ eV, $\varepsilon=1+(15/4.2)^2\approx13.8$;
- at $E_g=8.5$ eV, the alkali-halide end, $\varepsilon=1+(15/12.5)^2=2.44$.

Between these ends the mass grows by $8.5/0.2=42.5$ and the factor $1/\varepsilon^2$ by $(13.76/2.44)^2\approx32$. The binding energy grows by about 1350, so the average power is

$$\frac{\ln1351}{\ln42.5}\approx1.9 .$$

This near-square value is only an average between the two chosen ends, not a power law: the local power, derived below, runs from about 1.2 at the narrow end to about 2.7. The derivation below shows which parts of this estimate follow from the models and which part is assumed.

## The bound pair

Let the exciton be much larger than the atomic spacing, the bands parabolic and isotropic near the edge, and the ions fixed. The relative motion in the lowest state then obeys the Wannier equation

$$\left[-\frac{\hbar^2}{2\mu}\nabla^2-\frac{C}{\varepsilon r}\right]\phi=-E_b\phi,\qquad C=\frac{e^2}{4\pi\varepsilon_0}.$$

Try $\phi=e^{-r/a}$. For a function of $r$, $\nabla^2\phi=\phi''+2\phi'/r=(1/a^2-2/(ar))\phi$, so

$$-\frac{\hbar^2}{2\mu a^2}+\frac{1}{r}\left(\frac{\hbar^2}{\mu a}-\frac{C}{\varepsilon}\right)=-E_b .$$

This must hold at every $r$, so the bracket vanishes. With $a_0=\hbar^2/(mC)$ and $\mathrm{Ry}=\hbar^2/(2ma_0^2)$,

$$a=a_0\,\varepsilon\,\frac{m}{\mu},\qquad E_b=\frac{\hbar^2}{2\mu a^2}=\mathrm{Ry}\,\frac{\mu/m}{\varepsilon^2}.$$

The function has no node and is the ground state.

## The mass

Write a Bloch state as $e^{i\mathbf k\cdot\mathbf r}u$. The kinetic operator acting on $u$ is

$$\frac{(\mathbf p+\hbar\mathbf k)^2}{2m}=\frac{p^2}{2m}+\frac{\hbar\,\mathbf k\cdot\mathbf p}{m}+\frac{\hbar^2k^2}{2m}.$$

The middle term couples the conduction and valence edges. We keep these two levels, each with two spin states, and take the coupling to be isotropic:

$$H=\frac{\hbar^2k^2}{2m}+\frac{E_g}{2}\tau_z+\hbar v\,\tau_x\,\boldsymbol\sigma\cdot\mathbf k .$$

The Pauli matrices $\tau$ act on the band index and $\sigma$ on spin. The velocity is $v=p/m$, with $p$ now the size of the momentum matrix element, and $E_p=2p^2/m=2mv^2$.

For a given direction of $\mathbf k$, the operator $\boldsymbol\sigma\cdot\mathbf k$ has eigenvalues $\pm k$. The Hamiltonian splits into two $2\times2$ blocks with the same energies,

$$E_\pm=\frac{\hbar^2k^2}{2m}\pm\sqrt{\frac{E_g^2}{4}+\hbar^2v^2k^2}.$$

The free-electron term cancels in the energy of a pair:

$$E_+-E_-=\sqrt{E_g^2+4\hbar^2v^2k^2}\approx E_g+\frac{2\hbar^2v^2k^2}{E_g}.$$

Setting the last term equal to $\hbar^2k^2/(2\mu)$ gives $1/\mu=4v^2/E_g$, or

$$\frac{m}{\mu}=\frac{4mv^2}{E_g}=\frac{2E_p}{E_g},\qquad \frac{\mu}{m}=\frac{E_g}{2E_p}.$$

Within this model the reduced mass is strictly proportional to the gap at fixed $E_p$. The electron mass alone is not, because it keeps the free-electron term: expanding $E_+$ gives $m/m_c=1+E_p/E_g$.

Real crystals also have heavy holes, which this symmetric model lacks. The opposite extreme is a flat hole band, for which $\mu=m_c$ and $\mu/m=E_g/(E_g+E_p)$. This exceeds the symmetric value by the factor $2E_p/(E_g+E_p)$, which is nearly 2 at small gap and 1.4 at $8.5$ eV.

## The screening

A field $F$ along $x$ adds $eFx$ to an electron's energy. Second-order perturbation theory lowers the energy by $e^2F^2\sum_j|x_j|^2/E_j$, where $E_j$ are excitation energies and $x_j$ the matrix elements of position. This equals $\tfrac12\alpha F^2$, so $\alpha=2e^2\sum_j|x_j|^2/E_j$. The commutator $[x,H]=i\hbar p_x/m$ gives $|x_j|=\hbar|p_j|/(mE_j)$. Define the oscillator strength

$$f_j=\frac{2|p_j|^2}{mE_j},\qquad\text{so that}\qquad \alpha=\frac{e^2\hbar^2}{m}\sum_j\frac{f_j}{E_j^2}.$$

With $n$ valence electrons per volume, and local-field corrections neglected, $\varepsilon-1=n\alpha/\varepsilon_0$. Hence

$$\varepsilon-1=W^2\sum_j\frac{f_j}{E_j^2},\qquad W^2=\frac{\hbar^2ne^2}{\varepsilon_0m},$$

where the sum is averaged over the valence electrons.

The strengths add up to one. To see this, shift $k$ by a small $q$ along $x$ and collect the terms of order $q^2$ in the energy of a band:

$$\frac12\frac{d^2E}{dk^2}=\frac{\hbar^2}{2m}\left(1-\sum_jf_j\right).$$

The 1 is the free-electron term, and the sum is the second-order effect of $\hbar qp_x/m$. Average over the Brillouin zone and add all filled bands. The left side vanishes because $dE/dk$ is periodic. Transitions between two filled bands cancel in pairs, because $f$ changes sign with $E_j$. The remaining transitions, from filled to empty states, have positive $f_j$ and total strength one per electron. Using this rule for the valence electrons alone assumes that exchange of strength with the core is negligible.

The Penn gap can now be defined by

$$\frac1{E_P^2}=\sum_j\frac{f_j}{E_j^2},\qquad \varepsilon=1+\left(\frac W{E_P}\right)^2 .$$

If $E_g$ is the smallest vertical excitation energy, every $E_j\ge E_g$, and therefore $E_P\ge E_g$. The opening special case is thus a limit: it gives an upper bound on $\varepsilon$ and, for a given mass, a lower bound on the binding.

## When the Penn gap follows the band gap

In a one-dimensional crystal with a weak periodic potential and its lowest band filled, the gap opens at every point of the Fermi surface, which consists of two points only. Near the zone boundary two plane waves mix. Let $\Delta$ be the difference of their kinetic energies, which is linear in the distance from the boundary. The mixing Hamiltonian is $\tfrac12\Delta\,\tau_z+\tfrac12E_g\tau_x$, where $\tau$ now acts on the two plane waves, and the transition energy is $E=\sqrt{\Delta^2+E_g^2}$.

Momentum is diagonal in the plane waves. Its matrix element between the two mixed states is proportional to the sine of the mixing angle, $E_g/E$. Thus $f\propto|p|^2/E\propto E^{-3}$. With $\Delta=E_g\sinh t$ and $E=E_g\cosh t$,

$$\frac1{E_P^2}=\frac{\int E^{-5}d\Delta}{\int E^{-3}d\Delta}
=\frac1{E_g^2}\,\frac{\int\cosh^{-4}t\,dt}{\int\cosh^{-2}t\,dt}
=\frac1{E_g^2}\,\frac{4/3}{2}.$$

Because $f$ falls as $|\Delta|^{-3}$ away from the boundary, and other transitions carry strength only of second order in the weak potential, this transition holds essentially all the strength and $t$ may run from $-\infty$ to $\infty$. The integrals follow from $d\tanh t=\cosh^{-2}t\,dt$ and $\cosh^{-2}t=1-\tanh^2t$. So $E_P=\sqrt{3/2}\,E_g\approx1.22\,E_g$. A plane-wave calculation for a weak cosine potential gives the ratio 1.2247 and a total strength of 1.00000. Here the Penn gap does close with the band gap, and the screening part of the fifth-power law has a real basis.

## When the gap closes at a single point

In a direct-gap semiconductor the small gap exists near one point of a three-dimensional zone, where there are few states. The k·p Hamiltonian tells us how much they screen.

Take $\mathbf k$ along $z$ and define $\theta$ by $\cos\theta=E_g/E$, where $E=\sqrt{E_g^2+4\hbar^2v^2k^2}$. In the spin-up block the conduction and valence states are

$$c=\left(\cos\tfrac\theta2,\ \sin\tfrac\theta2\right),\qquad w=\left(-\sin\tfrac\theta2,\ \cos\tfrac\theta2\right).$$

In the spin-down block $\theta$ is replaced by $-\theta$. The interband velocity operators are $v\tau_x\sigma_i$.

- For $i=z$ spin is kept, and the element is $v(\cos^2\tfrac\theta2-\sin^2\tfrac\theta2)=v\cos\theta$.
- For $i=x$ or $y$ spin flips, so $w$ is taken at $-\theta$. The element has size $v(\cos^2\tfrac\theta2+\sin^2\tfrac\theta2)=v$.

Each occurs for two spin choices. The mean over the three directions of the summed squares is

$$\frac{2v^2(\cos^2\theta+2)}3=2v^2\left(1-\tfrac13\sin^2\theta\right).$$

In $\alpha$ we insert $|x_j|=\hbar|v_j|/E$, where $v_j$ is the velocity element, and sum over states up to $k_{\max}$:

$$(\varepsilon-1)_{\rm edge}=\frac{2e^2\hbar^2}{\varepsilon_0}\int\frac{k^2dk}{2\pi^2}\,\frac{2v^2(1-\frac13\sin^2\theta)}{E^3}.$$

Put $\hbar vk=\tfrac12E_g\sinh t$. Then $E=E_g\cosh t$ and $\sin\theta=\tanh t$. The measure becomes $k^2dk/E^3=\tanh^2t\,dt/[8(\hbar v)^3]$. With $e^2/\varepsilon_0=4\pi C$ the constants combine to $C/(\pi\hbar v)$:

$$(\varepsilon-1)_{\rm edge}=\frac{C}{\pi\hbar v}\int_0^T\left(\tanh^2t-\tfrac13\tanh^4t\right)dt .$$

Let $\Lambda=\hbar vk_{\max}\gg E_g$. Then $T\approx\ln(4\Lambda/E_g)$, and the two integrals approach $T-1$ and $T-\tfrac43$. Therefore

$$(\varepsilon-1)_{\rm edge}\approx\frac{2C}{3\pi\hbar v}\left[\ln\frac{4\Lambda}{E_g}-\frac56\right].$$

The growth is logarithmic, not quadratic. For $E_p=20$ eV the prefactor is $0.35$. With $\Lambda=5$ eV the edge contributes $1.3$ at a gap of $0.2$ eV and $2.1$ at $0.02$ eV. At $0.2$ eV this compares with a total $\varepsilon-1$ of $12.8$ in the estimate. Within this model, closing the gap tenfold at one point hardly changes the screening. The symmetric model understates the effect in crystals with heavy holes, whose transitions to the conduction band lie at lower energy for the same $k$. In an eight-band Kane model with the same $E_p$ and cutoff the growth is still logarithmic, but the prefactor is about 1.2 to 1.4, and the edge contributes roughly 2.5 to 4 at $0.2$ eV and 5 to 7 at $0.02$ eV.

## The assumption that closes the estimate

The relation between $E_P$ and $E_g$ along a series of different crystals is not fixed by the sum rule. We assume

$$E_P=E_g+D,\qquad D\ \text{constant}.$$

This respects $E_P\ge E_g$ and keeps $E_P$ finite at small gap. The logarithm makes the second property reasonable but does not prove the linear form. At extremely small gaps the logarithm would eventually matter, and a constant $D$ would fail.

## The slope

Hold $E_p$, $W$ and $D$ fixed. From $\ln E_b=\text{const}+\ln E_g-2\ln\varepsilon$, the mass contributes 1 to the slope. For the screening,

$$\frac{d\varepsilon}{dE_P}=-\frac{2W^2}{E_P^3}=-\frac{2(\varepsilon-1)}{E_P}
\quad\Rightarrow\quad \frac{d\ln\varepsilon}{d\ln E_P}=-2\left(1-\frac1\varepsilon\right).$$

Since $d\ln E_P/d\ln E_g=E_g/(E_g+D)$,

$$s=\frac{d\ln E_b}{d\ln E_g}=1+4\left(1-\frac1\varepsilon\right)\frac{E_g}{E_g+D}.$$

Both factors after the 4 are below one when $D>0$, so $s<5$. At small gap $s\to1$: the screening has stopped changing and only the mass follows the gap. The value 5 is recovered for $D=0$ and $E_g\ll W$.

The slope has a maximum. Using $1-1/\varepsilon=W^2/(W^2+E_P^2)$,

$$s-1=\frac{4W^2(E_P-D)}{E_P(W^2+E_P^2)}.$$

Setting the derivative of its logarithm to zero gives

$$\frac1{E_P-D}-\frac1{E_P}=\frac{2E_P}{W^2+E_P^2}.$$

The left side is $D/[E_P(E_P-D)]$. Cross-multiplying,

$$2E_P^3-3DE_P^2-DW^2=0 .$$

For the round parameters the root lies at $E_g\approx6.3$ eV, where $s\approx2.7$. The maximum comes from two competing factors: $E_g/(E_g+D)$ rises with the gap, while $1-1/\varepsilon$ falls. For $E_g\ll D$ the first is small because $D$ dominates $E_P$. For $E_P\gg W$ the second is small because little screening is left to lose. The maximum is broad: $s$ is 2.5 at $3.5$ eV and 2.6 at $8.5$ eV.

## Numbers from one end to the other

With $E_p=20$ eV, $W=15$ eV and $D=4$ eV:

| $E_g$ (eV) | $\mu/m$ | $\varepsilon$ | $a$ (Å) | $E_b$ (meV) | $s$ |
|---|---|---|---|---|---|
| 0.2 | 0.005 | 13.8 | 1456 | 0.36 | 1.2 |
| 1.5 | 0.038 | 8.4 | 119 | 7.2 | 2.0 |
| 3.5 | 0.088 | 5.0 | 30 | 48 | 2.5 |
| 8.5 | 0.213 | 2.4 | 6.1 | 486 | 2.6 |

For the third row, $\mu/m=3.5/40=0.0875$ and $\varepsilon=1+(15/7.5)^2=5$. Then $E_b=13.606\times0.0875/25\ \text{eV}=0.0476$ eV, and $s=1+4\times0.8\times3.5/7.5=2.49$. Solving the Wannier equation on a radial grid, with masses from the diagonalized k·p Hamiltonian, gives the same binding energies and slopes.

The mean power between two gaps $E_1<E_2$, with dielectric constants $\varepsilon_1$ and $\varepsilon_2$, is

$$\bar s=1+\frac{2\ln(\varepsilon_1/\varepsilon_2)}{\ln(E_2/E_1)} .$$

Here it is $1+0.92=1.92$, so between these two end gaps mass and screening contribute almost equally. The value depends on the ends chosen: from the table it is about 1.5 between $0.2$ and $1.5$ eV and about 2.4 between $1.5$ and $8.5$ eV. This expression needs only the end values of $\varepsilon$, not the path between them. It is therefore independent of how $E_P$ is interpolated between the ends, although the end values used here still come from the assumed $D$.

## How far the estimate can be trusted

At the four combinations of $W=13$ or $17$ eV with $D=3$ or $5$ eV, the mean power ranges from 1.7 to 2.2. The binding energies vary more: from 0.08 to 1.3 meV at the narrow end and from 0.28 to 0.78 eV at the wide end. For parameters shared by both ends, the power is thus better determined than the individual energies. Different crystals need not share them: if $W$ and $D$ within these ranges, and $E_p$ between 15 and 25 eV, are chosen separately at each end, the mean power can lie anywhere from 1.3 to 2.6. These ranges do not cover all crystals: dense wide-gap compounds such as GaN and MgO have $W$ above 20 eV and $D$ well above 5 eV.

The flat-hole variant gives 0.71 meV and 0.68 eV at the two ends, with a mean power of 1.8. Within this two-band model, a flat hole band thus changes the energies by up to a factor of two but leaves the mean power between these ends near 2. In crystals such as InSb, the spin-orbit splitting of the valence band makes the electron heavier than in this model, so the change at the narrow end can be larger.

At the narrow end the exciton spans over a thousand ångströms, and the continuum picture is well satisfied. The fixed-ion assumption is not: a binding energy of 0.36 meV is far below optical phonon energies, which are roughly tens of meV. The ions can follow the slow relative motion and add to the screening. This lowers the binding there. Alkali halides are strongly polar, so the ions can lower the binding at the wide end too, and the fixed-ion estimate does not tell whether the overall rise becomes steeper or flatter.

At the wide end the binding exceeds such phonon energies, so fixed ions are a better starting point. The radius of 6 Å, however, is only about two to three times the distance between neighbouring ions in common alkali halides. Short-range corrections to the attraction, electron-hole exchange and the weaker screening at short distance are then no longer small in principle, and the result is an order of magnitude.

Band curvature can be checked within the model. The square root in the pair energy was expanded in $4\hbar^2v^2k^2/E_g^2=\hbar^2k^2/(\mu E_g)$. At the typical $k=1/a$ this equals $2E_b/E_g$, which is 0.004 at the narrow end and 0.11 at the wide end. Calling this parameter $x$, $\sqrt{1+x}\approx1+x/2-x^2/8$, so the first neglected term is $x/4$ times the kept one: about 0.001 and 0.03 at this $k$. The effect on the binding is larger, because the neglected term goes as $k^4$ and the bound state reaches well beyond $k=1/a$. From $\nabla^2\phi=(1/a^2-2/(ar))\phi$, with $\langle1/r\rangle=1/a$ and $\langle1/r^2\rangle=2/a^2$, we get $\langle k^4\rangle=(1-4+8)/a^4=5/a^4$. To first order the curvature of the pair energy therefore raises the binding by $5x/4$ of itself, with $x=2E_b/E_g$: about 0.45% at the narrow end and about 14% at the wide end. The same band mixing also weakens the attraction at this order. The Coulomb matrix element between $\mathbf k$ and $\mathbf k'=\mathbf k+\mathbf q$ is multiplied by the overlaps of the conduction states and of the valence states, and for an $s$ state their product is $1-xa^2q^2/4$ to lowest order. Since the attraction in momentum space is $4\pi C/(\varepsilon q^2)$, this adds a contact repulsion $\pi xa^2(C/\varepsilon)\,\delta(\mathbf r)$. With $|\phi(0)|^2=1/(\pi a^3)$ for the normalized state and $C/(\varepsilon a)=2E_b$, it lowers the binding by $2x$ of itself. The net first-order change is $-3x/4$, about $-0.3\%$ at the narrow end. At the wide end the two terms, $+14\%$ and $-23\%$, are too large for first order to be reliable; solving the pair equation in momentum space with the full square root and the overlaps lowers the binding by about 1.4%. The parabolic approximation is very good at the narrow end. At the wide end it survives in this model only through a near cancellation of two sizable corrections.

## Table of computed values

```
Rydberg energy = 13.6057 eV
Bohr radius = 0.5292 angstrom
k.p energy Ep = 20.0 eV
plasmon energy W = 15.0 eV
Penn offset D = 4.0 eV
gap = 0.2 eV: reduced mass = 0.0050 m, Penn gap = 4.2 eV, eps = 13.76
   radius = 1455.8 angstrom, binding = 0.360 meV, binding/gap = 0.0018
   local slope: numerical = 1.177, formula = 1.177
gap = 1.5 eV: reduced mass = 0.0375 m, Penn gap = 5.5 eV, eps = 8.44
   radius = 119.1 angstrom, binding = 7.166 meV, binding/gap = 0.0048
   local slope: numerical = 1.962, formula = 1.962
gap = 3.5 eV: reduced mass = 0.0875 m, Penn gap = 7.5 eV, eps = 5.00
   radius = 30.2 angstrom, binding = 47.619 meV, binding/gap = 0.0136
   local slope: numerical = 2.493, formula = 2.493
gap = 8.5 eV: reduced mass = 0.2125 m, Penn gap = 12.5 eV, eps = 2.44
   radius = 6.1 angstrom, binding = 485.612 meV, binding/gap = 0.0571
   local slope: numerical = 2.605, formula = 2.605
gap ratio, widest to narrowest = 42.5
binding ratio = 1351
mean slope = 1.922
screening part of mean slope = 0.922
steepest slope = 2.663 at gap = 6.27 eV
Penn gap set equal to gap 0.2 eV: eps = 5626
   binding = 2.15 neV, numerical slope = 4.999
1D crystal, weak potential: oscillator sum = 1.00000, Penn gap/gap = 1.2247
1D crystal, strong potential: oscillator sum = 1.00000, Penn gap/gap = 1.2102
square root of 3/2 = 1.2247
hbar v = 8.729 eV angstrom; edge cutoff = 5.0 eV
edge logarithm coefficient = 0.3501
edge part of eps - 1 at gap 0.2 eV = 1.320
edge part of eps - 1 at gap 0.02 eV = 2.126
flat hole: binding at 0.2 eV = 0.712 meV
flat hole: binding at 8.5 eV = 681.6 meV
flat hole: mean slope = 1.831
parameter spread: W = 13 to 17 eV, D = 3 to 5 eV
   mean slope = 1.71 to 2.18
   binding at 0.2 eV = 0.08 to 1.29 meV
   binding at 8.5 eV = 0.28 to 0.78 eV
```
